**Thick-barrier transmission with BenDaniel-Duke matching**

The program tests \(T=Px/[1+(P-2)x+x^2]\), with \(x=e^{-2\kappa d}\) and \(P=16r^2/(1+r^2)^2\), which becomes \(T\simeq Pe^{-2\kappa d}\) for a thick barrier. Here \(k\) is the electrode wavevector, \(\kappa\) the barrier decay constant, \(d\) the thickness and \(r=(\kappa/m_b)/(k/m_e)\), with electrode mass \(m_e\) and barrier mass \(m_b\). It asserts agreement with a lattice Hamiltonian that imposes no matching condition, at normal and oblique incidence, and second-order convergence of that lattice. A direct solution of the four interface equations tests the interface factors, the current, the error law, the maximum of \(P\) and its proportionality to energy at low energy. Further assertions compare the integral over oblique electrons with a sum over discrete modes, and the two-band decay constant with a matrix eigenvalue. For a 2 nm barrier with rough AlN/GaN parameters the output gives \(P=1.085\) and \(T=2.07\times10^{-7}\). It also shows that two-band dispersion raises \(T\) by a factor of 9.6, and the loss of one atomic layer by 8.1.

## Program and output

```python
"""Tunnelling through a flat barrier between two identical electrodes.

Result under test: with psi and psi'/m continuous at each interface,
    T = P x / (1 + (P - 2) x + x^2),  x = exp(-2 kappa d),
    P = 16 r^2 / (1 + r^2)^2,         r = (kappa/m_b) / (k/m_e),
so that T -> P exp(-2 kappa d) for a thick barrier.
E: energy above the electrode band edge (eV); V: barrier height (eV);
m_e, m_b: electrode and barrier masses (free-electron masses);
d: thickness (nm); k, kappa: wavevector and decay constant (1/nm);
q2: squared conserved in-plane wavevector (1/nm^2).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# hbar^2 / (2 m0) in eV nm^2
C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18


def wavevectors(E, V, m_e, m_b, q2=0.0):
    k = np.sqrt(m_e * E / C - q2)
    kappa = np.sqrt(m_b * (V - E) / C + q2)
    return k, kappa


def prefactor(r):
    return 16 * r**2 / (1 + r**2)**2


def formula_T(E, V, m_e, m_b, d, q2=0.0):
    k, kappa = wavevectors(E, V, m_e, m_b, q2)
    P = prefactor((kappa / m_b) / (k / m_e))
    x = np.exp(-2 * kappa * d)
    return P * x / (1 + (P - 2) * x + x**2)


def lattice_T(E, V, m_e, m_b, d, n, q2=0.0, bias=0.0):
    """Transmission of a Hermitian lattice Hamiltonian with open leads.

    Only hopping energies and site potentials enter; no matching condition.
    """
    a = d / n
    te, tb = C / (m_e * a**2), C / (m_b * a**2)
    left = C * q2 / m_e
    right = left - bias
    barrier = V + C * q2 / m_b - bias * np.linspace(0, 1, n + 1)
    site = (2 * tb + barrier).astype(complex)
    site[0] = te + tb + (left + barrier[0]) / 2
    site[-1] = te + tb + (right + barrier[-1]) / 2
    phase_l = 2 * np.arcsin(np.sqrt((E - left) / (4 * te)))
    phase_r = 2 * np.arcsin(np.sqrt((E - right) / (4 * te)))
    site[0] -= te * np.exp(1j * phase_l)
    site[-1] -= te * np.exp(1j * phase_r)
    bands = np.full((3, n + 1), tb, dtype=complex)
    bands[1] = E - site
    source = np.zeros(n + 1, dtype=complex)
    source[0] = 1
    green = solve_banded((1, 1), bands, source)
    return 4 * te**2 * np.sin(phase_l) * np.sin(phase_r) * abs(green[-1])**2


def match(E, V, m_e, m_b, d, wrong_rule=False):
    """Solve the four interface equations for R, B0, growing G, and t.

    Inside: psi = B0 exp(-kappa z) + G exp(kappa (z - d)).
    wrong_rule=True makes psi' continuous instead of psi'/m.
    Also returns current inside the barrier divided by transmitted current.
    """
    k, kappa = wavevectors(E, V, m_e, m_b)
    s = np.exp(-kappa * d)
    ve, vb = (k, kappa) if wrong_rule else (k / m_e, kappa / m_b)
    M = np.array([[1, -1, -s, 0],
                  [-1j * ve, vb, -vb * s, 0],
                  [0, s, 1, -1],
                  [0, -vb * s, vb, -1j * ve]], dtype=complex)
    R, B0, G, t = np.linalg.solve(M, np.array([-1, -1j * ve, 0, 0]))
    z = 0.3 * d
    down, up = B0 * np.exp(-kappa * z), G * np.exp(kappa * (z - d))
    inside = np.imag(np.conj(down + up) * kappa * (up - down)) / m_b
    return R, B0, G, t, inside / (abs(t)**2 * k / m_e)


# Example: rough values for m-plane GaN / AlN / GaN
V, E, m_e, m_b, d = 2.0, 0.10, 0.20, 0.30, 2.0
k, kappa = wavevectors(E, V, m_e, m_b)
r = (kappa / m_b) / (k / m_e)
P = prefactor(r)
x = np.exp(-2 * kappa * d)
T_thick = P * x
T = formula_T(E, V, m_e, m_b, d)

# Lattice against formula: second-order convergence, then extrapolation
coarse, fine = [lattice_T(E, V, m_e, m_b, d, n) for n in (400, 800)]
T_lattice = (4 * fine - coarse) / 3
order_ratio = (coarse - T) / (fine - T)
assert abs(order_ratio - 4) < 0.1
assert abs(T_lattice / T - 1) < 1e-5
for case in [(0.5, 1.3, 0.9, 0.2, 0.6, 0.0), (0.9, 1.5, 0.15, 0.7, 0.4, 0.0),
             (E, V, m_e, m_b, 1.0, 0.3), (0.6, 1.4, 0.5, 0.25, 0.8, 2.0)]:
    c1, c2 = [lattice_T(*case[:5], n, q2=case[5]) for n in (400, 800)]
    assert abs((4 * c2 - c1) / 3 / formula_T(*case) - 1) < 1e-5

# Four interface equations: exact T, flux balance, interface factors, error law
thickness_rows = []
for dd in (0.1, 0.25, 0.5, 1.0, 2.0):
    R, B0, G, t, flux = match(E, V, m_e, m_b, dd)
    T_match = abs(t)**2
    xx = np.exp(-2 * kappa * dd)
    error = P * xx / T_match - 1
    assert abs(T_match / formula_T(E, V, m_e, m_b, dd) - 1) < 1e-8
    assert abs(abs(R)**2 + T_match - 1) < 1e-10
    assert abs(flux - 1) < 1e-7
    assert abs(T_match / (abs(B0)**2 * xx) / (4 * r**2 / (1 + r**2)) - 1) < 1e-8
    assert abs(error - ((P - 2) * xx + xx**2)) < 1e-8
    assert abs(error) <= 2 * xx + xx**2 + 1e-8
    thickness_rows.append((dd, T_match, P * xx, 100 * error))
entrance = abs(B0)**2
exit_factor = abs(t)**2 / (entrance * x)
growing_ratio = abs(G) / (abs(B0) * np.exp(-kappa * d))
assert abs(entrance / (4 / (1 + r**2)) - 1) < 1e-5
assert abs(growing_ratio - 1) < 1e-8

# Wrong rule: psi' continuous
wrong = match(E, V, m_e, m_b, d, wrong_rule=True)
P_wrong = abs(wrong[3])**2 / x
assert abs(wrong[4] - m_e / m_b) < 1e-6
assert abs(P_wrong * x / T_lattice - 1) > 0.2


# Energy of the largest prefactor, found from the interface equations
def minus_scaled_T(energy):
    decay = wavevectors(energy, V, m_e, m_b)[1]
    return -abs(match(energy, V, m_e, m_b, d)[3])**2 * np.exp(2 * decay * d)


best = minimize_scalar(minus_scaled_T, bounds=(0.05, 1.9), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - V * m_e / (m_e + m_b)) < 2e-3
assert abs(-best.fun - 4) < 1e-3
# Low-energy law P proportional to E
low = [-minus_scaled_T(e) for e in (1e-5, 2e-5)]
assert abs(low[1] / low[0] - 2) < 1e-3

# Oblique electrons: integral over q2 against a sum over discrete modes
nodes, weights = np.polynomial.legendre.leggauss(60)


def transmission_per_area(energy):
    top = m_e * energy / C
    q2 = top * (nodes + 1) / 2
    values = formula_T(energy, V, m_e, m_b, d, q2)
    return np.sum(weights * values) * top / 2 / (4 * np.pi)


side = 400.0
index = np.arange(-60, 61)
q2_modes = (2 * np.pi / side)**2 * (index[:, None]**2 + index[None, :]**2)
open_modes = q2_modes[q2_modes < k**2]
mode_sum = formula_T(E, V, m_e, m_b, d, open_modes).sum() / side**2
per_area = transmission_per_area(E)
assert abs(mode_sum / per_area - 1) < 0.01
oblique_factor = per_area / (T * k**2 / (4 * np.pi))
# 1/nm^2 -> 1/cm^2 is 1e14
G_area = 2 * sc.e**2 / sc.h * per_area * 1e14

# Thermal occupation at 300 K, Fermi level held at E
kT = sc.k * 300 / sc.e
e_nodes, e_weights = np.polynomial.legendre.leggauss(240)
e_top = E + 25 * kT
energies = e_top * (e_nodes + 1) / 2
window = 1 / (4 * kT * np.cosh((energies - E) / (2 * kT))**2)
thermal = sum(w * f * transmission_per_area(e)
              for w, f, e in zip(e_weights, window, energies)) * e_top / 2
thermal_factor = thermal / per_area
over_barrier = np.exp(-(V - E) / kT)

# Two-band dispersion in the gap: energy-dependent barrier mass
gap = 6.2
m_gap = m_b * (1 - (V - E) / gap)
kappa_gap = wavevectors(E, V, m_e, m_gap)[1]
coupling = np.sqrt(C * gap / m_b) * 1j * kappa_gap
two_band = np.linalg.eigvals(np.array([[V, coupling], [coupling, V - gap]]))
assert np.min(abs(two_band - E)) < 1e-9
T_gap = formula_T(E, V, m_e, m_gap, d)
P_gap = prefactor((kappa_gap / m_gap) / (k / m_e))

# Other neglected effects
layer = 0.27
layer_factor = formula_T(E, V, m_e, m_b, d - layer) / T
mass_factor = formula_T(E, V, m_e, 1.1 * m_b, d) / T
bias = 0.1
bias_factor = lattice_T(E, V, m_e, m_b, d, 800, bias=bias) / fine
eps_r = 4.8
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
image = coulomb * np.log(2) / (eps_r * d)
image_factor = formula_T(E, V - image, m_e, m_b, d) / T
polar_field = 8.0
polar_drop = polar_field * d / 10
density = k**3 / (3 * np.pi**2) * 1e21

print(f"barrier height V = {V:.2f} eV, energy E = {E:.2f} eV")
print(f"masses m_e = {m_e:.2f}, m_b = {m_b:.2f} (free-electron masses)")
print(f"thickness d = {d:.2f} nm")
print(f"hbar^2/(2 m0) = {C:.6f} eV nm^2")
print(f"electron density with Fermi energy E = {density:.3e} cm^-3")
print(f"k = {k:.4f} 1/nm")
print(f"kappa = {kappa:.4f} 1/nm")
print(f"k/m_e = {k/m_e:.4f} 1/nm, kappa/m_b = {kappa/m_b:.4f} 1/nm")
print(f"r = {r:.4f} (dimensionless)")
print(f"entrance factor = {entrance:.5f} (dimensionless)")
print(f"exit factor = {exit_factor:.5f} (dimensionless)")
print(f"prefactor P = {P:.5f} (dimensionless)")
print(f"2 kappa d = {2*kappa*d:.4f}, exp(-2 kappa d) = {x:.4e}")
print(f"T thick formula = {T_thick:.5e} (dimensionless)")
print(f"T exact formula = {T:.5e} (dimensionless)")
print(f"T lattice, extrapolated = {T_lattice:.5e} (dimensionless)")
print(f"lattice error ratio on halving the step = {order_ratio:.3f}")
print("thickness (nm), T exact, T thick, error of thick formula (%)")
for row in thickness_rows:
    print(f"  {row[0]:.2f}  {row[1]:.5e}  {row[2]:.5e}  {row[3]:.3g}")
print(f"prefactor with psi' continuous = {P_wrong:.5f}")
print(f"  its current inside / outside barrier = {wrong[4]:.4f}")
print(f"energy of largest prefactor = {best.x:.4f} eV")
print(f"largest prefactor = {-best.fun:.4f} (dimensionless)")
print(f"zero-bias conductance per area, 0 K = {G_area:.4g} S/cm^2")
print("Neglected effects, as factors on the flat-barrier result:")
print(f"  two-band gap {gap:.1f} eV: barrier mass = {m_gap:.4f}")
print(f"  two-band kappa = {kappa_gap:.4f} 1/nm, P = {P_gap:.4f}")
print(f"  two-band T = {T_gap:.4e}, factor = {T_gap/T:.3f}")
print(f"  barrier thinner by {layer:.2f} nm: factor = {layer_factor:.3f}")
print(f"  barrier mass up 10%: factor = {mass_factor:.3f}")
print(f"  bias {bias:.2f} V, field {10*bias/d:.2f} MV/cm: "
      f"factor = {bias_factor:.3f}")
print(f"  image lowering (permittivity {eps_r:.1f}) = {image:.4f} eV")
print(f"  image lowering: factor = {image_factor:.3f}")
print(f"  oblique average / normal incidence = {oblique_factor:.4f}")
print(f"  300 K / 0 K conductance = {thermal_factor:.4f}")
print(f"  over-barrier Boltzmann factor, 300 K = {over_barrier:.2e}")
print(f"polar case: field {polar_field:.1f} MV/cm, drop {polar_drop:.2f} V")
print("tests ok")
```

Output:

```
barrier height V = 2.00 eV, energy E = 0.10 eV
masses m_e = 0.20, m_b = 0.30 (free-electron masses)
thickness d = 2.00 nm
hbar^2/(2 m0) = 0.038100 eV nm^2
electron density with Fermi energy E = 1.285e+19 cm^-3
k = 0.7245 1/nm
kappa = 3.8679 1/nm
k/m_e = 3.6226 1/nm, kappa/m_b = 12.8930 1/nm
r = 3.5590 (dimensionless)
entrance factor = 0.29268 (dimensionless)
exit factor = 3.70732 (dimensionless)
prefactor P = 1.08507 (dimensionless)
2 kappa d = 15.4716, exp(-2 kappa d) = 1.9088e-07
T thick formula = 2.07117e-07 (dimensionless)
T exact formula = 2.07117e-07 (dimensionless)
T lattice, extrapolated = 2.07117e-07 (dimensionless)
lattice error ratio on halving the step = 4.000
thickness (nm), T exact, T thick, error of thick formula (%)
  0.10  6.33084e-01  5.00605e-01  -20.9
  0.25  1.76536e-01  1.56874e-01  -11.1
  0.50  2.31121e-02  2.26802e-02  -1.87
  1.00  4.74253e-04  4.74063e-04  -0.04
  2.00  2.07117e-07  2.07117e-07  -1.75e-05
prefactor with psi' continuous = 0.52399
  its current inside / outside barrier = 0.6667
energy of largest prefactor = 0.8000 eV
largest prefactor = 4.0000 (dimensionless)
zero-bias conductance per area, 0 K = 31.87 S/cm^2
Neglected effects, as factors on the flat-barrier result:
  two-band gap 6.2 eV: barrier mass = 0.2081
  two-band kappa = 3.2212 1/nm, P = 0.7875
  two-band T = 1.9975e-06, factor = 9.644
  barrier thinner by 0.27 nm: factor = 8.074
  barrier mass up 10%: factor = 0.509
  bias 0.10 V, field 0.50 MV/cm: factor = 1.650
  image lowering (permittivity 4.8) = 0.1040 eV
  image lowering: factor = 1.611
  oblique average / normal incidence = 0.4754
  300 K / 0 K conductance = 1.3466
  over-barrier Boltzmann factor, 300 K = 1.21e-32
polar case: field 8.0 MV/cm, drop 1.60 V
tests ok
```
